# Distance from the sum-combination peak of a four-pulse powder echo

In a disordered sample, the nuclear frequencies of a weakly coupled proton can spread over several megahertz, because the hyperfine coupling depends on the direction of the magnetic field. The sum of the two frequencies spreads much less and gives a narrow peak near twice the Larmor frequency. If that peak is assigned to exactly twice the Larmor frequency, the small displacement that carries the dipolar coupling is thrown away, and with it this route to the distance between electron and nucleus. To leading order the displacement is quadratic in the coupling.

The result needed is

$$\Delta\equiv\sigma_{\max}-2\nu_I\simeq\frac{9T^2}{16\nu_I},$$

where $\sigma=\nu_\alpha+\nu_\beta$ is the sum frequency, $\nu_I>0$ the nuclear Larmor frequency and $T$ the dipolar coupling, all in hertz. This is the leading term for small coupling. It is derived below by expansion, and then from a closed form of the powder edge.

## The spin system

An electron spin $S=1/2$ with isotropic $g$ is localized at distance $r$ from one nucleus with $I=1/2$ and $g_n>0$. The magnetic moments are $-g\mu_B\mathbf S$ and $g_n\mu_N\mathbf I$. If $\mathbf n$ is the unit vector joining them, the energy of two point dipoles gives

$$\frac{H_{dd}}h=T\left[3(\mathbf S\cdot\mathbf n)(\mathbf I\cdot\mathbf n)-\mathbf S\cdot\mathbf I\right],\qquad T=\frac K{r^3},\qquad K=\frac{\mu_0g\mu_Bg_n\mu_N}{4\pi h}.$$

The opposite signs of the two moments make $T$ positive. An isotropic coupling $a\,\mathbf S\cdot\mathbf I$ may be present as well.

Let the field lie along $z$ and let $\mathbf n=(\sin\theta,0,\cos\theta)$. The electron Larmor frequency $\nu_S$ is far larger than the couplings, so terms with $S_x$ and $S_y$ are dropped. The terms with $S_z$ leave

$$\frac Hh=\nu_SS_z+\nu_II_z+AS_zI_z+BS_zI_x,$$

$$A=a+T(3\cos^2\theta-1),\qquad B=3T\sin\theta\cos\theta.$$

For a positive $g_n$ the nuclear Zeeman term is really $-\nu_II_z$. Reversing its sign exchanges the two nuclear frequencies and leaves their sum unchanged, so the positive sign is used.

For $m_S=\pm1/2$ the nucleus sees the effective fields, in frequency units and with components $(x,z)$,

$$\mathbf f_\alpha=\left(\tfrac B2,\ \nu_I+\tfrac A2\right),\qquad \mathbf f_\beta=\left(-\tfrac B2,\ \nu_I-\tfrac A2\right).$$

Their lengths are the nuclear frequencies:

$$\nu_{\alpha,\beta}=\sqrt{\left(\nu_I\pm\tfrac A2\right)^2+\tfrac{B^2}4}.$$

The two vectors add to $(0,2\nu_I)$. The sum of their lengths therefore cannot be less than $2\nu_I$, and it is greater when they are not parallel. This is the geometrical origin of the upward shift.

Weak coupling means here $|a+2T|<2\nu_I$ and $|a-T|<2\nu_I$. These are the values of $A$ at $\theta=0$ and $90^\circ$, and all other values lie between them.

## First derivation: expansion in the coupling

For $|A|,|B|\ll\nu_I$, expand each square root about its $z$ component:

$$\nu_{\alpha,\beta}\simeq\nu_I\pm\frac A2+\frac{B^2}{8(\nu_I\pm A/2)}.$$

In the sum the terms $\pm A/2$ cancel. This removes the first-order orientation dependence that broadens the separate lines. What remains is

$$\sigma-2\nu_I\simeq\frac{B^2}8\left(\frac1{\nu_I+A/2}+\frac1{\nu_I-A/2}\right)=\frac{B^2\nu_I}{4(\nu_I^2-A^2/4)}\simeq\frac{B^2}{4\nu_I}.$$

The last step neglects relative corrections of order $A^2/\nu_I^2$; the expansion of the roots neglects those of order $B^2/\nu_I^2$. Since $\sin\theta\cos\theta=\tfrac12\sin2\theta$,

$$\sigma(\theta)-2\nu_I\simeq\frac{9T^2}{16\nu_I}\sin^22\theta.$$

The largest value occurs at $\theta=45^\circ$ and is the stated shift. At this order $a$ drops out: an isotropic coupling adds nothing to the transverse field $B$. At $\theta=0$ and $90^\circ$ the two effective fields are parallel and the shift vanishes.

## Second derivation: the exact edge

Now keep the secular Hamiltonian and assume weak coupling in the sense of the two inequalities, without expanding. With $\delta=\nu_\alpha-\nu_\beta$, squaring and adding or subtracting the frequencies gives

$$\sigma^2+\delta^2=2(\nu_\alpha^2+\nu_\beta^2)=4\nu_I^2+A^2+B^2,$$

$$\sigma\delta=\nu_\alpha^2-\nu_\beta^2=2\nu_IA.$$

Multiply the first relation by $\sigma^2$ and replace $\sigma^2\delta^2$ by $4\nu_I^2A^2$. With $s=\sigma^2$ and $W=4\nu_I^2$, the result factors as

$$(s-W)(s-A^2)=B^2s.$$

This quadratic in $s$ has the roots $\sigma^2$ and $\delta^2$. At $s=W$ the left side minus the right side is $-B^2W\le0$, so $W$ lies between the roots, and the larger root obeys $\sigma^2\ge W$.

To find the largest $\sigma$ over all orientations, put $x=\cos^2\theta$, $c=a-T$ and $D=s-W$. Then $A=c+3Tx$ and $B^2=9T^2x(1-x)$. Collecting powers of $x$, and using $s-D=W$, turns the relation into

$$9T^2Wx^2-(6TcD+9T^2s)x+D(s-c^2)=0.$$

A value of $s$ can occur at some orientation only if this equation has a real root $x$. Its discriminant must not be negative. Division by $9T^2$ gives

$$(2cD+3Ts)^2\ge4WD(s-c^2).$$

Insert $s=W+D$ and define $q=2c+3T=2a+T$:

$$(qD+3TW)^2\ge4WD(W+D-c^2).$$

Expanding and moving everything to one side,

$$(4W-q^2)D^2+W(4W-4c^2-6Tq)D-9T^2W^2\le0.$$

The bracket simplifies because

$$4c^2+6Tq=4a^2+4aT+10T^2=q^2+9T^2.$$

The polynomial then factors:

$$(D+W)\left[(4W-q^2)D-9T^2W\right]\le0.$$

The first factor is $s>0$. Since $q=(a+2T)+(a-T)$, weak coupling gives $|q|<4\nu_I$, so $4W-q^2>0$. Therefore

$$D\le\frac{9T^2W}{4W-q^2}.$$

The bound is useful only if a real orientation reaches it. Equality makes the quadratic in $x$ have a double root,

$$x_*=\frac{6TcD+9T^2s}{18T^2W}=\frac12+\frac{qD}{6TW}=\frac12+\frac{3Tq}{2(16\nu_I^2-q^2)}.$$

It must lie between 0 and 1, which requires $|3Tq|\le16\nu_I^2-q^2$. This holds because

$$q^2+3Tq=2q(a+2T)<16\nu_I^2,\qquad q^2-3Tq=2q(a-T)<16\nu_I^2.$$

Moreover $D>0$ there, so $s$ is the larger root, $\sigma^2$, and not $\delta^2$. The bound is reached, and

$$\boxed{\sigma_{\max}=2\nu_I\sqrt{1+\frac{9T^2}{16\nu_I^2-(2a+T)^2}}}$$

For small coupling, $\sqrt{1+\epsilon}\simeq1+\epsilon/2$ with $\epsilon\simeq9T^2/(16\nu_I^2)$. This again gives $\Delta\simeq9T^2/(16\nu_I)$. Keeping the next order in both the denominator and the square root,

$$\Delta\simeq\frac{9T^2}{16\nu_I}\left[1+\frac{(2a+T)^2}{16\nu_I^2}-\frac{9T^2}{64\nu_I^2}\right].$$

For $a=0$ the bracket is $1-5T^2/(64\nu_I^2)$, so the leading formula slightly overestimates the shift.

## Why the echo shows this edge as a peak

A largest frequency need not be a visible peak. Its amplitude must be found from the pulse sequence

$$\pi/2-\tau-\pi/2-t-\pi-t-\pi/2-\tau-\text{echo}.$$

Both intervals $t$ are stepped together, and frequencies are read against $t$. Read against the total time $2t$, they would be halved. The pulses are ideal, and phase cycling removes electron coherence during the intervals $t$.

Let $U_\alpha$ and $U_\beta$ be the nuclear propagators over $\tau$. The first interval $\tau$ attaches the nuclear operator $R=U_\alpha U_\beta^\dagger$ to the electron coherence. The second pulse stores it as electron polarization. The nucleus then evolves for $t$ in one electron state and, after the $\pi$ pulse, for $t$ in the other. The last pulse restores the opposite electron coherence, so that electron offsets refocus after $\tau$. Starting in $\alpha$, the normalized signal is

$$V_\alpha=\tfrac12\operatorname{Re}\operatorname{Tr}(PRP^\dagger L),\qquad L=U_\alpha^\dagger U_\beta,$$

where $P$ is evolution for $t$ under $\alpha$ and then under $\beta$. The full signal is the average of $V_\alpha$ and the corresponding $V_\beta$.

Let $\mathbf n_j$ be the unit vector along $\mathbf f_j$, and write $c_j=\cos\pi\nu_j\tau$, $s_j=\sin\pi\nu_j\tau$. Then $U_j=c_j-is_j\,\mathbf n_j\cdot2\mathbf I$. The spin-1/2 product rule

$$(\mathbf m\cdot2\mathbf I)(\mathbf n\cdot2\mathbf I)=\mathbf m\cdot\mathbf n+i(\mathbf m\times\mathbf n)\cdot2\mathbf I$$

gives $R=r_0-i\mathbf r\cdot2\mathbf I$ and $L=r_0-i\boldsymbol\ell\cdot2\mathbf I$, with

$$\mathbf r=s_\alpha c_\beta\mathbf n_\alpha-c_\alpha s_\beta\mathbf n_\beta-s_\alpha s_\beta\,\mathbf n_\alpha\times\mathbf n_\beta,$$

$$\boldsymbol\ell=-s_\alpha c_\beta\mathbf n_\alpha+c_\alpha s_\beta\mathbf n_\beta-s_\alpha s_\beta\,\mathbf n_\alpha\times\mathbf n_\beta.$$

Hence $V_\alpha=r_0^2-\boldsymbol\ell\cdot\mathbf r'$, where $\mathbf r'$ is $\mathbf r$ rotated about $\mathbf n_\alpha$ and then about $\mathbf n_\beta$.

A combination frequency needs precession in both intervals. It comes from the part of $\mathbf r$ perpendicular to $\mathbf n_\alpha$ that, after the first rotation, is also perpendicular to $\mathbf n_\beta$. Let $\gamma$ be the angle between the axes, $\mathbf y=\mathbf n_\alpha\times\mathbf n_\beta/\sin\gamma$ and $\mathbf e_j=\mathbf y\times\mathbf n_j$. Then $\mathbf n_\beta=\cos\gamma\,\mathbf n_\alpha+\sin\gamma\,\mathbf e_\alpha$, and

$$\mathbf r_{\perp\alpha}=-s_\beta\sin\gamma\,(c_\alpha\mathbf e_\alpha+s_\alpha\mathbf y).$$

With $\Phi_j=2\pi\nu_j(t+\tau/2)$, the first rotation replaces $c_\alpha,s_\alpha$ by $\cos\Phi_\alpha,\sin\Phi_\alpha$. Because $\mathbf e_\alpha\cdot\mathbf e_\beta=\cos\gamma$, the part perpendicular to $\mathbf n_\beta$ is

$$-s_\beta\sin\gamma\,(\cos\gamma\cos\Phi_\alpha\,\mathbf e_\beta+\sin\Phi_\alpha\,\mathbf y).$$

Similarly, $\boldsymbol\ell_{\perp\beta}=s_\alpha\sin\gamma\,(c_\beta\mathbf e_\beta-s_\beta\mathbf y)$. Rotating about $\mathbf n_\beta$ and taking the scalar product gives the contribution to $V_\alpha$:

$$s_\alpha s_\beta\sin^2\gamma\,[\cos\gamma\cos\Phi_\alpha\cos\Phi_\beta-\sin\Phi_\alpha\sin\Phi_\beta].$$

The product formulas for cosines turn this into

$$s_\alpha s_\beta\sin^2\gamma\left[\cos^2\tfrac\gamma2\cos(\Phi_\alpha+\Phi_\beta)-\sin^2\tfrac\gamma2\cos(\Phi_\alpha-\Phi_\beta)\right].$$

Exchanging the labels leaves it unchanged, so $V_\beta$ contributes the same. The cross product of $\mathbf f_\alpha$ and $\mathbf f_\beta$ has magnitude $|B|\nu_I$, so the modulation depth is

$$k=\sin^2\gamma=\left(\frac{B\nu_I}{\nu_\alpha\nu_\beta}\right)^2.$$

The sum line has amplitude $k\cos^2(\gamma/2)s_\alpha s_\beta$. It disappears at blind values of $\tau$, where $s_\alpha$ or $s_\beta$ is zero.

Squaring $\mathbf f_\alpha+\mathbf f_\beta=(0,2\nu_I)$ ties this amplitude to the shift:

$$\sigma^2-4\nu_I^2=2\nu_\alpha\nu_\beta(1-\cos\gamma)=4\nu_\alpha\nu_\beta\sin^2\tfrac\gamma2.$$

For small coupling this means $k\simeq4(\sigma-2\nu_I)/\nu_I$.

In an isotropic powder $u=\cos\theta$ is uniformly distributed, and to leading order $\sigma-2\nu_I=4\Delta u^2(1-u^2)$. The density of orientations per frequency is proportional to $1/|d\sigma/du|$. It diverges as an inverse square root at the maximum, and also at $2\nu_I$, where $u=0$. At the lower end, however, the amplitude is proportional to the shift. Their product vanishes there as the square root of the shift. Away from blind spots, the upper singularity is the one that survives.

Line broadening moves the peak slightly inside the edge. The statements on peak position here and below refer to the absorption spectrum, the cosine transform with its phase origin at $t=-\tau/2$; a magnitude spectrum has a different line shape, and in the example below its peak lies closer to the edge. For a Gaussian of standard deviation $w\ll\Delta$, the maximum of the broadened inverse-square-root profile lies $0.765w$ below $\sigma_{\max}$.

## What each derivation assumes

Both derivations use the secular Hamiltonian, one nucleus, an axial point-dipole tensor and isotropic $g$. The expansion also requires $A$ and $B$ to be small compared with $\nu_I$. In return it shows at once why the sum line is narrow, why $a$ is absent at leading order and how the shift varies with angle.

The discriminant argument replaces smallness by the two weak-coupling inequalities. It gives the edge for finite $T/\nu_I$ and displays the influence of $a$. Those inequalities matter: at $\theta=0$ or $90^\circ$, where $B=0$, the sum frequency is the larger of $2\nu_I$ and $|A|$. If $|A|$ exceeds $2\nu_I$ at either angle, the sum frequency there is $|A|$ and no longer $2\nu_I$, and the proof above does not guarantee the edge formula.

Neither derivation by itself predicts a peak. That also requires the echo amplitude and the distribution of orientations that are present and excited. Excitation need not be uniform, but the orientations near the maximum of $\sigma$ must contribute; without them the peak does not mark $\sigma_{\max}$.

## Conversion to distance

Solving the leading formula for $T$ and using $T=K/r^3$ gives

$$T=\frac43\sqrt{\nu_I\Delta},\qquad r=\left(\frac{3K}{4\sqrt{\nu_I\Delta}}\right)^{1/3}.$$

Thus $r\propto\Delta^{-1/6}$ at fixed field, and a small reading error gives $\delta r/r=-\delta\Delta/(6\Delta)$. The weak sixth-root dependence helps the distance, but a distant nucleus has a shift proportional to $r^{-6}$, which soon disappears within the linewidth. A higher field also reduces the shift, as $1/\nu_I$.

If $a=0$ is known, the exact edge can be inverted. With $D=\sigma_{\max}^2-W$, the relation $D(4W-T^2)=9T^2W$ gives

$$T^2=\frac{4WD}{9W+D}.$$

If the spin density is spread over several atoms, the dipolar tensor is in general not axial. The peak can then lie well below the largest sum frequency, and the $r$ obtained from these formulas need not be the distance to any one atom. Such a case needs a powder simulation with the full tensor.

## A proton at 0.30 nm

Take a model proton at $r=0.300$ nm from a localized electron spin with the free-electron $g$, in a field of 0.35 T, with $a=0$. The constants give $K=0.079064$ MHz nm³ and $\nu_I=14.902$ MHz. Then

$$T=\frac{0.079064}{(0.300)^3}=2.9283\ \text{MHz},\qquad \Delta\simeq\frac{9(2.9283)^2}{16(14.902)}=0.3237\ \text{MHz}.$$

The exact secular shift is 0.3227 MHz. The leading formula is 0.30% above it, as the correction $5T^2/(64\nu_I^2)$ predicts. The maximum lies at $44.8^\circ$, close to the leading value of $45^\circ$. Diagonalizing the complete Hamiltonian, with the dropped electron terms restored, gives 0.3225 MHz, so the high-field approximation is adequate here.

At the maximum $k=0.084$. With $\tau=3/(2\nu_I)=100.7$ ns, the amplitude of the sum line is 0.077. For $w=0.01$ MHz, the orientation density at $2\nu_I$ is 0.61 of its value at the peak, but the signal there is only 0.0085 of the peak signal. The amplitude factor does remove the lower singularity.

With $w=0.05$ MHz the peak of the absorption spectrum appears at a shift of 0.2907 MHz. A powder average of echoes propagated with the two-spin density matrix gives the same position. The peak is displaced inward by $0.3227-0.2907=0.032$ MHz, whereas $0.765w$ would be 0.038 MHz; this width is no longer very small compared with the shift, and across it the amplitude of the sum line, which falls away from the edge, pulls the maximum back toward the edge. Converting the peak position without correction gives

$$T=\frac43\sqrt{14.902\times0.2907}=2.775\ \text{MHz},$$

$$r=\left(\frac{0.07906}{2.775}\right)^{1/3}=0.305\ \text{nm}.$$

The distance is 1.8% too large, although the shift itself was read about 10% too small. For $w=0.01$ MHz the same conversion gives 0.301 nm.

An isotropic coupling $a=3.0$ MHz raises the exact shift to 0.3293 MHz. Ignoring it in the leading conversion gives 0.299 nm, an error of about 0.3% relative to the chosen distance. In this example the broader linewidth matters more than the neglected isotropic coupling.

The closed form of the edge was also tested against direct diagonalization for 40 random weak couplings, including both signs of $a$ and $T$; the agreement is at rounding level. The numerical output below lists the values used here.

## Computed results

```
magnetic field                         0.35 T
chosen distance                        0.300 nm
electron g factor                      2.002319
proton g factor                        5.585695
dipolar constant K                     0.079064 MHz nm^3
electron Larmor frequency              9808.7 MHz
proton Larmor frequency nu_I           14.9021 MHz
twice the Larmor frequency             29.8042 MHz
dipolar coupling T                     2.9283 MHz
delay tau = 3/(2 nu_I)                 100.66 ns
leading shift 9T^2/(16 nu_I)           0.32367 MHz
exact secular shift                    0.32271 MHz
shift, complete Hamiltonian            0.32249 MHz
relative error of leading shift        0.299 %
angle of maximum theta*                44.792 deg
A at theta*                            1.4960 MHz
B at theta*                            4.3923 MHz
nu_alpha at theta*                     15.8035 MHz
nu_beta at theta*                      14.3235 MHz
modulation depth k at theta*           0.08362
sum amplitude at theta*                0.07722
inward peak displacement / w           0.7650
peak shift, w = 0.01 MHz               0.3153 MHz
peak shift, w = 0.05 MHz               0.2907 MHz
same, from propagated powder trace     0.2907 MHz
height ratio, trace / formula          0.981
density at 2nu_I / at peak, w = 0.01    0.614
signal at 2nu_I / at peak, w = 0.01     0.0085
distance, leading law, exact shift     0.30015 nm
distance, exact law, exact shift       0.30000 nm
distance, exact law, complete H shift  0.30003 nm
distance, leading law, w = 0.01 peak    0.30131 nm
distance, leading law, w = 0.05 peak    0.30543 nm
isotropic coupling in second case      3.0 MHz
exact shift in second case             0.32928 MHz
distance, leading law, second case     0.29914 nm
largest edge error, 40 random cases    4.4e-16 (nu_I = 1)
```
